# The common initial state in the Ghosh–Dhara theorem

**Problem.** The Ghosh–Dhara theorem states that, for a fixed initial state, potentials that are not gauge-equivalent produce different current densities.

(a) Prove the theorem and locate the step that uses the common initial state.

(b) Drop this assumption and derive the first correction.

(c) Solve for the current of two electrons in a harmonic dot in a circularly polarised field, and check (a).

(d) Evaluate the correction for two initial states of equal density and current.

(e) Construct inequivalent potentials that give these two states the same current.

(f) Find the size of the correction.

## Conventions and premises

Two electrons of mass $m$ and charge $-e$, with $e>0$, move in a plane. They form a spin singlet, so the spatial wave function $\Psi(\mathbf r_1,\mathbf r_2,t)$ is symmetric. The Hamiltonian is

$$H=\sum_{i=1}^{2}\left[\frac{\boldsymbol\pi_i^2}{2m}+v(\mathbf r_i,t)\right]+W(\mathbf r_1-\mathbf r_2),\qquad \boldsymbol\pi_i=-i\hbar\nabla_i+e\mathbf A(\mathbf r_i,t).$$

Here $v$ is a potential energy, and the electric force is $e\,\partial_t\mathbf A-\nabla v$. With $\mathbf r_1=\mathbf r$, the density and the particle current density are

$$n=2\int|\Psi|^2d^2r_2,\qquad \mathbf j=\mathbf j_p+\frac em\,n\mathbf A,\qquad \mathbf j_p=\frac{2\hbar}{m}\,\mathrm{Im}\int\Psi^*\nabla_1\Psi\,d^2r_2 .$$

A prime marks a second system with the same $m$ and $W$. The symbol $\Delta$ means primed minus unprimed, and a dot is a time derivative. The evolution starts at $t=0$, and $n_0(\mathbf r)=n(\mathbf r,0)$. The premises are:

1. The potentials equal their Taylor series in $t$ near $t=0$.
2. The wave functions possess the derivatives used below and decay at infinity, and $n_0>0$ everywhere.
3. Both systems start from the same state, $\Psi_0'=\Psi_0$.

Premise 3 is the one under examination.

## (a) The theorem

A gauge transformation is

$$\mathbf A\to\mathbf A+\nabla\chi,\qquad v\to v+e\,\partial_t\chi,\qquad \Psi\to\Psi\exp\Big[-\frac{ie}{\hbar}\sum_i\chi(\mathbf r_i,t)\Big].$$

It leaves $n$ and $\mathbf j$ unchanged. Two pairs $(v,\mathbf A)$ are called equivalent if they are connected by a $\chi$ with $\chi(\mathbf r,0)=0$, which also preserves the initial state. The choice $\chi=-e^{-1}\int_0^t v\,dt'$ is of this kind and removes $v$. Apply it to each system.

In this gauge, inequivalent pairs have different vector potentials. By premise 1 there is a lowest order $k\ge0$ at which $\partial_t^k\Delta\mathbf A$ at $t=0$ does not vanish identically. The time derivatives $H^{(p)}$ and $H'^{(p)}$ at $t=0$ therefore agree for $p<k$. Differentiating the Schrödinger equation $l$ times at $t=0$ gives

$$i\hbar\,\Psi^{(l+1)}=\sum_{p=0}^{l}\binom lp H^{(p)}\Psi^{(l-p)}. \tag{1}$$

If the derivatives of $\Psi$ and $\Psi'$ agree through order $l<k$, equation (1) makes them agree at order $l+1$. **Premise 3 starts this induction at order zero.** The wave functions then agree through order $k$, and so do $n$ and $\mathbf j_p$, which contain no explicit $\mathbf A$. In the Leibniz expansion of $\partial_t^k\Delta(n\mathbf A)$ one term survives:

$$\partial_t^k\Delta\mathbf j\,\big|_0=\frac em\,n_0\,\partial_t^k\Delta\mathbf A\,\big|_0 . \tag{2}$$

Since $n_0>0$, the currents differ. The argument holds point by point in $\mathbf r$, so no surface term arises.

## (b) The correction for different initial states

Let $\Psi_0'\ne\Psi_0$. Choose the two states to have the same $n_0$ and the same $\mathbf j_p$, and let $\Delta\mathbf A(\mathbf r,0)=0$. Then $\Delta\mathbf j(\mathbf r,0)=0$, and the first order at which the states can show a difference is $\partial_t\mathbf j$.

In the gauge $v=0$, the Heisenberg equation for the current is the local momentum balance

$$m\,\partial_t\mathbf j=e\,n\,\partial_t\mathbf A-e\,\mathbf j\times\mathbf B-\nabla\cdot\Pi+\mathbf f,$$

with $\mathbf B=\nabla\times\mathbf A$. The momentum flux and the interaction force density are

$$\Pi_{\alpha\beta}=\frac2m\,\mathrm{Re}\int(\pi_{1\alpha}\Psi)^*(\pi_{1\beta}\Psi)\,d^2r_2-\frac{\hbar^2}{4m}\partial_\alpha\partial_\beta n,\qquad \mathbf f=-2\int|\Psi|^2\,\nabla_1W\,d^2r_2 .$$

Subtract the balances of the two systems at $t=0$. The magnetic terms cancel because $\mathbf j$ and $\mathbf B$ agree there, leaving

$$\partial_t\Delta\mathbf j\,\big|_0=\frac em\,n_0\,\partial_t\Delta\mathbf A\,\big|_0+\mathbf C,\qquad \mathbf C=\frac1m\big(\Delta\mathbf f-\nabla\cdot\Delta\Pi\big)_{t=0}. \tag{3}$$

This is equation (2) for $k=1$ with an added term $\mathbf C$, which vanishes under premise 3. Since $\mathbf C$ does not depend on $\partial_t\Delta\mathbf A$, the choice $e\,\partial_t\Delta\mathbf A|_0=-m\mathbf C/n_0$ cancels it. Different fields can then give the same initial rate of change of the current.

## (c) The driven dot

In the gauge $\mathbf A=0$, take for $t\ge0$

$$v=\tfrac12m\omega_0^2r^2+e\,\mathbf E(t)\cdot\mathbf r,\qquad \mathbf E=E_0(\cos\omega t,\ \sin\omega t),\qquad \omega\ne\omega_0 .$$

As an assumed model of the repulsion, take

$$W=-\tfrac14\kappa m\omega_0^2\,|\mathbf r_1-\mathbf r_2|^2,\qquad 0<\kappa<1 .$$

The coordinates $\mathbf X=(\mathbf r_1+\mathbf r_2)/\sqrt2$ and $\mathbf Y=(\mathbf r_1-\mathbf r_2)/\sqrt2$ separate $H$ into two oscillators of mass $m$. Their frequencies are $\omega_+=\omega_0$ and $\omega_-=\omega_0\sqrt{1-\kappa}$, so $\omega_+^2-\omega_-^2=\kappa\omega_0^2$. Consider the real, symmetric states

$$\Phi=\frac{1}{2\pi\sqrt{q_+q_-}}\exp\left(-\frac{X^2}{4q_+}-\frac{Y^2}{4q_-}\right), \tag{4}$$

where $q_\pm$ are the variances per Cartesian component. Integration over $\mathbf r_2$ gives

$$n_0=\frac{1}{\pi s^2}\,e^{-r^2/2s^2},\qquad s^2=\frac{q_++q_-}{2}. \tag{5}$$

The unprimed system starts in the ground state of the undriven dot, for which $q_\pm=a_\pm\equiv\hbar/(2m\omega_\pm)$.

The field couples to $\mathbf X$ and leaves $\mathbf Y$ unaffected. By the harmonic potential theorem, which applies to an eigenstate in parabolic confinement driven by a uniform field, the density moves rigidly:

$$n=n_0(\mathbf r-\mathbf r_c),\qquad \mathbf j=n\,\dot{\mathbf r}_c,\qquad \ddot{\mathbf r}_c+\omega_0^2\mathbf r_c=-\frac em\mathbf E . \tag{6}$$

The solution that starts at rest at the origin is

$$x_c+iy_c=-\frac{eE_0}{m(\omega_0^2-\omega^2)}\left[e^{i\omega t}-\cos\omega_0t-i\frac{\omega}{\omega_0}\sin\omega_0t\right].$$

In particular, $\partial_t\mathbf j|_0=-(e/m)\,n_0E_0\,\hat{\mathbf x}$.

To check equation (2), keep the initial state and reverse the helicity, $\omega\to-\omega$. In the gauge $v=0$ this gives $\Delta A_y=2E_0(1-\cos\omega t)/\omega$, so $k=2$ and $\partial_t^2\Delta A_y|_0=2E_0\omega$. Equation (6) gives independently

$$\partial_t^2\Delta j_y\big|_0=n_0\,\partial_t^3\Delta y_c\big|_0=\frac em\,n_0\,2E_0\omega,$$

in agreement with (2).

## (d) The correction in the dot

Return to equal helicities, and let the primed system start in the state (4) with

$$q_+=a_++\varepsilon s^2,\qquad q_-=a_--\varepsilon s^2,\qquad -\frac{a_+}{s^2}<\varepsilon<\frac{a_-}{s^2}.$$

The sum of the variances is unchanged, so the density (5) is unchanged. Both states are real, so both have $\mathbf j_p=0$. The conditions of (b) are met, and $\varepsilon$ measures a change in the correlation between the electrons.

At fixed $\mathbf r_1=\mathbf r$, the Gaussian distribution $\Phi^2$ gives $\mathbf X$ and $\mathbf Y$ the means $q_+\mathbf r/(\sqrt2s^2)$ and $q_-\mathbf r/(\sqrt2s^2)$. Since $-\nabla_1W=\kappa m\omega_0^2\mathbf Y/\sqrt2$,

$$\mathbf f=\frac{\kappa m\omega_0^2\,q_-}{2s^2}\,n_0\,\mathbf r .$$

For the momentum flux, define

$$\mathbf g=-\nabla_1\ln\Phi^2=\frac{1}{\sqrt2}\left(\frac{\mathbf X}{q_+}+\frac{\mathbf Y}{q_-}\right).$$

At fixed $\mathbf r$ its mean is $\mathbf r/s^2$. Its components are independent, each with variance $\tfrac12(1/q_++1/q_-)-1/s^2$. The first term of $\Pi_{\alpha\beta}$ equals $(\hbar^2/4m)\,n_0\langle g_\alpha g_\beta\rangle$. The second contains $\partial_\alpha\partial_\beta n_0=n_0(r_\alpha r_\beta/s^4-\delta_{\alpha\beta}/s^2)$. Together they give

$$\Pi_{\alpha\beta}=\frac{\hbar^2}{8m}\left(\frac1{q_+}+\frac1{q_-}\right)n_0\,\delta_{\alpha\beta}.$$

Insert both results into (3), and use $\nabla n_0=-n_0\mathbf r/s^2$ and $\hbar^2/(4m^2a_\pm^2)=\omega_\pm^2$:

$$\mathbf C=u_0\,n_0\,\mathbf r,\qquad u_0=-\frac\varepsilon2\left[\kappa\omega_0^2+\frac{\omega_+^2}{1+\varepsilon s^2/a_+}-\frac{\omega_-^2}{1-\varepsilon s^2/a_-}\right]. \tag{7}$$

The first term in the bracket comes from the interaction force and the other two from the momentum flux. Expansion in $\varepsilon$ gives

$$u_0=-\varepsilon\kappa\omega_0^2+\frac{\varepsilon^2s^2}{2}\left(\frac{\omega_+^2}{a_+}+\frac{\omega_-^2}{a_-}\right)+O(\varepsilon^3). \tag{8}$$

**The first correction is therefore**

$$\boxed{\;\mathbf C=-\varepsilon\,\kappa\,\omega_0^2\,n_0(\mathbf r)\,\mathbf r+O(\varepsilon^2)\;}$$

The interaction force and the momentum flux each supply half of it. It is independent of the strength and helicity of the drive. Because $\mathbf C/n_0$ is proportional to $\mathbf r$, no uniform field can cancel it.

## (e) Inequivalent potentials with the same current

In the gauge $\mathbf A=0$, give the primed system the potential

$$v'=v+\tfrac12m\,u(t)\,|\mathbf r-\mathbf r_c(t)|^2 .$$

The added term exerts no force at $\mathbf r_c$, so the centre still obeys (6). The squared frequencies of the two oscillators become $\omega_\pm^2+u$.

Let $\boldsymbol\xi$ be an oscillator's displacement from its centre, which is $\sqrt2\,\mathbf r_c$ for $\mathbf X$ and zero for $\mathbf Y$. Let $\mathbf V$ be the velocity of that centre. Up to a time-dependent factor, the Gaussian

$$\exp\left[-\frac{\xi^2}{4q}+\frac{im}{\hbar}\left(\frac{\dot q\,\xi^2}{4q}+\mathbf V\cdot\boldsymbol\xi\right)\right]$$

solves the Schrödinger equation of that oscillator provided

$$\ddot q_\pm=\frac{\dot q_\pm^2+\hbar^2/m^2}{2q_\pm}-2(\omega_\pm^2+u)\,q_\pm . \tag{9}$$

The density is a Gaussian about $\mathbf r_c$ with variance $S=(q_++q_-)/2$. Averaging the phase gradient with the conditional means of (d) gives

$$\mathbf j'=n'\left[\dot{\mathbf r}_c+\frac{\dot S}{2S}(\mathbf r-\mathbf r_c)\right].$$

Thus $\mathbf j'=\mathbf j$ if $S$ stays equal to $s^2$. Put $q_\pm=a_\pm\pm\eta(t)$, with $\eta(0)=\varepsilon s^2$ and $\dot\eta(0)=0$. The sum of the two equations (9) then fixes

$$u=\frac{1}{2s^2}\left[\frac{\dot\eta^2+\hbar^2/m^2}{4}\left(\frac1{q_+}+\frac1{q_-}\right)-\omega_+^2q_+-\omega_-^2q_-\right]. \tag{10}$$

With this $u$, the upper equation (9) is a differential equation for $\eta$ whose right side is analytic while $q_\pm>0$. By Cauchy's existence theorem it has an analytic solution near $t=0$, so $v'$ satisfies premise 1. On that interval the two currents are identical, while the electric fields differ by

$$\Delta\mathbf E=\frac me\,u(t)\,(\mathbf r-\mathbf r_c). \tag{11}$$

The electric field is gauge invariant, so the potentials are inequivalent whenever $u_0\neq0$, because (10) gives $u(0)=u_0$. In the gauge $v=0$ one has $e\,\partial_t\Delta\mathbf A|_0=-mu_0\mathbf r$, which is the cancellation predicted by (3).

To first order in $\varepsilon$ at fixed $t$, equations (10) and (9) become

$$u=-\frac{\kappa\omega_0^2}{s^2}\,\eta,\qquad \ddot\eta+4\omega_+^2\eta=-2a_+u .$$

Eliminating $u$ and using $a_+/s^2=2\omega_-/(\omega_++\omega_-)$ gives

$$u(t)=-\varepsilon\kappa\omega_0^2\cos\nu t,\qquad \nu^2=4\left(\omega_+^2-\omega_+\omega_-+\omega_-^2\right). \tag{12}$$

The compensating field is radial about the moving centre and oscillates at a frequency set by the dot.

## (f) Size of the correction

Compare $|\mathbf C|$ with the driven term $|\partial_t\mathbf j|_0=(e/m)\,n_0E_0$ at the root-mean-square radius $\sqrt2\,s$:

$$Q=\frac{m\,|u_0|\,\sqrt2\,s}{eE_0}=\frac{|\varepsilon|\,\kappa\,m\omega_0^2\sqrt2\,s}{eE_0}+O(\varepsilon^2).$$

By (11), $Q$ is also the initial compensating field at that radius divided by $E_0$.

The assumed parameters of the model are $m/m_e$ = 0.07, $\hbar\omega_0$ = 3 meV, $\kappa$ = 0.75 and $\varepsilon$ = 0.02. The drive has the given amplitude $E_0$ = 100 V/cm. Its frequency does not enter $Q$. The following values are those of this model.

| Quantity | Value |
|---|---|
| Relative-motion quantum $\hbar\omega_-$ | 1.50 meV |
| Root-mean-square radius $\sqrt2\,s$ | 23.3 nm |
| Initial compensating field at that radius, first order | 28.9 V/cm |
| The same field from (7) | 28.3 V/cm |
| $Q$, first order | 0.289 |
| $Q$ from (7) | 0.283 |
| Oscillation quantum $\hbar\nu$ from (12) | 5.20 meV |

The unexpanded $|u_0|$ lies below its first-order value by 2.20 per cent of that value. The quadratic term of (8) predicts 2.25 per cent.

The Gaussian overlap integral measures how close the two initial states are:

$$1-|\langle\Psi_0|\Psi_0'\rangle|^2=1-\prod_\pm\frac{4a_\pm q_\pm(0)}{[a_\pm+q_\pm(0)]^2}=\frac{\varepsilon^2s^4}{4}\left(\frac1{a_+^2}+\frac1{a_-^2}\right)+O(\varepsilon^3).$$

This deficit is quadratic in $\varepsilon$, whereas the correction is linear. The unexpanded product gives a deficit of 2.75 × 10⁻⁴. The two states share their density and current, yet keeping their currents equal requires fields that initially differ, at the root-mean-square radius, by 28.3 per cent of the drive amplitude.